Why Optical Trap Depth Exceeds Thermal Trap Depth

A deep electron trap in a gate oxide is emptied with light, and the photon energy that empties it is read as the depth of the trap. The number is then used to predict how full such traps are in equilibrium. For the trap worked out below, the photon energy is 2.96 eV and the level that governs equilibrium is 2.00 eV. At 300 K, where kT = 0.02585 eV, and at a fixed Fermi level, the swap multiplies the predicted ratio of filled to empty traps by exp(0.957/0.02585) = exp(37), about 10¹⁶. The reverse swap fails too: light of 620 nm, whose photons carry 2.00 eV, hardly empties the trap.

Both energies are correct answers to different questions. Their difference is the energy that the lattice releases after the electron has gone.

**Two energies from two surfaces**

Let Q be a lattice coordinate of the trap. Atomic units are used in the algebra, so ħ = 1. Two energy curves are needed:

E_b(Q): the trap is filled (bound electron); the minimum is at Q = d.

E_i(Q): the trap is empty and the electron rests at the conduction-band edge (ionised state); the minimum is at Q = 0.

The zero of energy is E_i(0) = 0. For now the free electron is assumed not to distort the lattice around it.

Thermal ionisation compares relaxed end states. Its level is

E_th = E_i(0) − E_b(d).

In optical ionisation the electron changes its state while the nuclei, being heavy, keep their positions. This is the vertical transition, and from the filled minimum it costs

E_opt = E_i(d) − E_b(d).

Subtracting the first line from the second removes E_b(d):

E_opt − E_th = E_i(d) − E_i(0) ≥ 0.

The right side is the energy released when the empty trap relaxes from the old geometry to its own minimum. It cannot be negative, because E_i(0) is the lowest value of E_i. It is zero if the empty lattice already has its lowest energy at d. No harmonic law has been used, and Q may stand for any number of coordinates. The filled curve enters only through the position d of its minimum; the excess itself is an energy difference on the curve of the final state.

**Where the excess comes from**

The identity gives the size of the excess. The mechanism appears when the filled energy is split into lattice and electron parts:

E_b(Q) = E_i(Q) − B(Q).

Here B(Q) is the binding energy of the electron with the lattice frozen at Q. A vertical photon at Q = d therefore pays the full binding energy, E_opt = B(d).

At the filled minimum the slope of E_b vanishes, so

E_i′(d) = B′(d) = F.

The electron pulls the lattice with force F towards larger Q, where it is bound more deeply, and the lattice pulls back equally hard. The lattice is held strained, like a spring with a weight on it. The strain energy is E_i(d), and

E_th = −E_b(d) = B(d) − E_i(d).

The trap has bought extra electronic depth with strain energy. When the electron is removed by light, the photon pays for the whole depth and the spring is left stretched; the strain energy then turns into vibration and finally heat. When ionisation is thermal, the end state is the relaxed empty lattice, so the strain energy is credited to the balance. The path between the end states may borrow more heat from the surroundings, but what it borrows is returned during relaxation.

For a harmonic empty lattice, E_i = K_i Q²/2, the force balance reads K_i d = F. Hence

E_rel = K_i d²/2 = F²/(2K_i).

At a fixed force, a softer empty lattice gives a larger excess.

This can be seen in a model calculation in which both ionisation energies are computed from the electron's wave equation instead of being assumed. Put an electron in a spherical well

V(r) = −(V₀ + gQ) exp(−r²/a²),

with V₀ = 7.0 eV, g = 8.0 eV/Å, a = 2.0 Å and lattice stiffness 12.0 eV/Å². For a normalised eigenstate, the derivative of the level equals the average derivative of the Hamiltonian, since the changes of the wavefunction contribute the level times the derivative of the norm, which is zero. The force is thus

F = g⟨exp(−r²/a²)⟩.

Minimising the total energy numerically gives Q = 0.349 Å. The binding energy has risen from 1.218 eV at Q = 0 to 2.560 eV, while the thermal ionisation energy is 1.831 eV. The difference is 0.730 eV. The force from the wavefunction is 4.1845 eV/Å, and 4.1845²/(2 × 12.0) = 0.730 eV. (These values are for a radial grid of 0.02 Å; the converged force is 4.1843 eV/Å, and the energies at the relaxed geometry move by about 0.0002 eV.) The force of the electron on the lattice accounts for the excess.

**Two stiffnesses, and which one to use**

The lattice may be stiffer or softer with the electron present. To allow for this, expand the binding energy to second order:

B(Q) = B₀ + fQ + cQ²/2.

Then

E_b(Q) = K_i Q²/2 − B₀ − fQ − cQ²/2 = −B₀ − fQ + K_b Q²/2, with K_b = K_i − c.

A stable filled trap needs K_b > 0. Completing the square gives

E_b(Q) = K_b(Q − d)²/2 − B₀ − K_b d²/2, with d = f/K_b.

The minimum value is −E_th, so

E_th = B₀ + K_b d²/2.

For the vertical energy, insert f = K_b d and c = K_i − K_b into B(d):

E_opt = B₀ + K_b d² + (K_i − K_b)d²/2
= B₀ + K_b d²/2 + K_i d²/2
= E_th + K_i d²/2.

The stiffness K_i of the ionised state sets the excess. The other energy, K_b d²/2, belongs to the reverse vertical process: an electron at the band edge that drops into the trap at the empty geometry gives up B₀ = E_th − K_b d²/2.

Two limits help with reading data. If f = 0, then d = 0 and the two depths coincide. If the stiffnesses are equal, then E_th = B₀ + E_rel and E_opt = B₀ + 2E_rel: relaxation deepens the electronic level by 2E_rel, half of which is paid for by strain.

**A deep trap in silicon dioxide**

Take a trap that is neutral when empty, with these rough parameters: E_th = 2.0 eV, effective mass 20 u, displacement d = 0.40 Å, and vibrational quanta ω_i = 0.050 eV (empty) and ω_b = 0.060 eV (filled). From K = Mω², the stiffnesses are K_i = 11.96 eV/Å² and K_b = 17.22 eV/Å². Then

E_rel = 11.96 × 0.40²/2 = 0.957 eV (0.0352 hartree),

E_opt = 2.000 + 0.957 = 2.957 eV.

The corresponding wavelengths are 419 nm for E_opt and 620 nm for E_th. The filled-state relaxation energy is 17.22 × 0.40²/2 = 1.378 eV. Subtracting this from E_opt would put the thermal level at 1.579 eV, which is 0.42 eV too shallow.

**Is E_opt a threshold?**

"Requires more energy" is true of the vertical transition. It does not mean that absorption stops below E_opt, because the nuclei are spread over a range of Q. Assume that the optical matrix element does not depend on Q. A transition from vibrational state n of the filled trap to state m of the empty trap then has weight |⟨m|n⟩|². Let H_i and H_b be the two vibrational Hamiltonians. They have the same kinetic energy, so H_i − H_b = B(Q), and the mean transition energy is

Σ_m |⟨m|n⟩|²(E_m − E_n) = ⟨n|H_i − H_b|n⟩ = ⟨n|B(Q)|n⟩.

Write Q = d + x. The linear coefficient of B about d is f + cd = K_b d + (K_i − K_b)d = K_i d = F, so

B(d + x) = E_opt + Fx + cx²/2.

In thermal equilibrium ⟨x⟩ = 0 and ⟨x²⟩ = s, with

s = coth(ω_b/2kT)/(2Mω_b).

With c = M(ω_i² − ω_b²), the mean absorption energy is

E_mean = E_opt + cs/2 = E_opt + [(ω_i² − ω_b²)/(4ω_b)] coth(ω_b/2kT).

For the variance, note that (H_i − E_n)|n⟩ = B|n⟩. The mean square transition energy is therefore ⟨B²⟩. The thermal distribution of x is Gaussian, so ⟨x³⟩ = 0 and ⟨x⁴⟩ = 3s², and

σ² = F²s + c²(3s² − s²)/4 = F²s + c²s²/2.

Diagonalising the two vibrational Hamiltonians of the example and summing over the transitions gives a mean of 2.951 eV at 300 K and a standard deviation of 0.22 eV, in agreement with both formulas. The mean lies 0.006 eV below E_opt because the empty lattice is softer, so c is negative. With d set to zero and everything else unchanged, the mean differs from E_th by that same −0.006 eV: without displacement the excess of nearly 1 eV is gone.

These transition energies refer to an electron left at the band edge. A photon of higher energy can use the same transition and give the remainder to the electron as kinetic energy. The vibrational weight open to a photon is thus the total weight of all transitions at or below its energy:

• Below E_th the open weight at 300 K is 3 × 10⁻⁶. Lattice heat supplies the missing energy.
• At 2.445 eV it reaches 1 percent.
• At E_opt it is 0.54 for the sharp lines of this single mode, and about 0.52 when each line is given a Gaussian shape with a standard deviation of 0.02 eV. With classical nuclei it would be one half, since B rises with x over the thermal range and x is as often negative as positive.

An onset read at the 1 percent level would lie 0.51 eV below E_opt and 0.45 eV above E_th, and would be neither of the two. The measured cross-section also contains the electronic probability of reaching each band energy, so the open weight is not the whole spectrum.

At zero temperature, absorption begins at the zero-phonon energy

E_th + (ω_i − ω_b)/2 = 1.995 eV.

The photon can in principle ionise the trap there, but that transition has a weight of 9 × 10⁻¹⁰. The two ground-state vibrational wavefunctions hardly overlap.

The spectrum also shows where the excess goes. At zero temperature the mean energy in the empty lattice just after absorption, counted from its minimum, is the initial energy −E_th + ω_b/2 plus the mean photon energy:

E_rel + ω_b/2 + (ω_i² − ω_b²)/(4ω_b).

Setting this equal to ω_i(N + 1/2) and solving for the mean number N of vibrational quanta gives

N = E_rel/ω_i + (ω_i² + ω_b² − 2ω_iω_b)/(4ω_iω_b)
= E_rel/ω_i + (ω_i − ω_b)²/(4ω_iω_b).

The numbers are 19.138 + 0.008 = 19.146, as the overlaps also give. At 0.050 eV each, these quanta carry 0.957 eV, which is the mean photon energy of 2.952 eV less the zero-phonon energy of 1.995 eV.

**Why equilibrium uses the thermal level**

In equilibrium, each charge state of the trap explores its own vibrational levels. Summing the geometric series of Boltzmann factors gives

Z_i = 1/[2 sinh(ω_i/2kT)],

Z_b = exp(E_th/kT)/[2 sinh(ω_b/2kT)].

The free-energy difference is

ΔF = −kT ln(Z_i/Z_b) = E_th + kT ln[sinh(ω_i/2kT)/sinh(ω_b/2kT)].

Let the Fermi level be μ, counted from the band edge, and let g_s be the ratio of the spin degeneracies of the filled and empty trap. Then

(filled)/(empty) = g_s exp[(μ + ΔF)/kT].

E_opt does not appear, since each charge state is weighted around its own minimum. For the example ΔF = 1.994 eV at 300 K, so the change of vibrational frequency moves the level by −0.006 eV.

The thermal level is not, in general, the activation energy of emission either. In the classical picture, the lattice must first reach a geometry where the two curves cross, B(Q) = 0. For the quadratic B(Q) a real crossing needs f² ≥ 2cB₀. The root that tends to −B₀/f for small c is then

Q_x = [−f + √(f² − 2cB₀)]/c = −2B₀/[f + √(f² − 2cB₀)],

where the second form follows on multiplying top and bottom by f + √(f² − 2cB₀). With B₀ = 0.622 eV, f = 6.890 eV/Å and c = −5.263 eV/Å², this is Q_x = −0.087 Å. The crossing lies K_i Q_x²/2 = 0.046 eV above the relaxed empty state. Emission then has a barrier of 2.046 eV: close to E_th, and 0.91 eV below E_opt. On this path the lattice moves first and the electron leaves when its binding energy has fallen to zero. The extra 0.046 eV is less than one vibrational quantum, so the classical barrier is only a rough guide to the measured activation energy of this trap at 300 K.

The barrier is not below E_opt for every trap. For equal stiffnesses c = 0, Q_x = −B₀/f and f² = K_i²d² = 2K_i E_rel, so the capture barrier is B₀²/(4E_rel) with B₀ = E_th − E_rel. The emission barrier is

E_th + (E_th − E_rel)²/(4E_rel) = (E_th + E_rel)²/(4E_rel) = E_opt²/(4E_rel).

It is below E_opt when E_opt < 4E_rel, that is, when E_th < 3E_rel. For a weakly relaxed trap the classical crossing can cost more than the vertical photon, although the thermal level still lies below E_opt. These crossing results extrapolate a linear or quadratic B(Q) all the way to zero binding, where the expansion need not hold. The electron-in-a-well model shows the risk. It has E_th = 1.83 eV, below 3E_rel = 2.19 eV, but its B(Q) curves upward (c > 0, unlike the oxide example) and reaches zero only at Q = −0.555 Å. That crossing costs 3.68 eV, above E_opt = 2.56 eV, whereas the formula above gives 2.25 eV.

**How the model compares with a real oxide**

The example is placed in the regime of deep electron traps in thermally grown silicon dioxide, with optical depths of roughly 3 eV. The mass lies between those of oxygen and silicon. One mode stands in for many, so the displacement is an effective one. The assumption that an amorphous oxide plainly breaks is that all traps are alike. At fixed E_th and K_i, E_opt changes with d at the rate K_i d = 4.78 eV/Å, so a spread of 0.05 Å in d would spread E_opt by about 0.24 eV. That is as large as the vibrational width at 300 K, most of which is zero-point motion.

One effect left out of the energies is the polarisation of the oxide by the free electron. To lowest order in its coupling to a longitudinal optical mode of quantum ω_L, the energy gained is

E_p = (ω_L/π)(1/ε_∞ − 1/ε₀) ∫₀^∞ dk/(ω_L + k²/2m) = (1/2)(1/ε_∞ − 1/ε₀)√(2mω_L).

Rough oxide values (m = 0.5 electron masses, ε_∞ = 2.1, ε₀ = 3.9, ω_L = 0.15 eV) give 0.22 eV. This puts all the ionic polarisation on the highest mode; sharing it between modes at 0.153 and 0.063 eV, with an intermediate permittivity of 2.8 to 3.3, gives 0.19 to 0.21 eV. If the thermal level is counted to the dressed band edge and the vertical energy to the undressed one, the excess grows from 0.96 to about 1.18 eV. This is still relaxation of the final state, now including the surroundings of the free electron.

A field of 1 MV/cm softens the optical edge. Its energy scale follows from equating the confinement energy 1/(2mℓ²) with the field energy 𝓔ℓ, where 𝓔 is the force of the field on the electron. This gives (𝓔²/2m)^(1/3) = 0.09 eV, less than half the vibrational width. The scale grows as the two-thirds power of the field: at 5 MV/cm it is 0.27 eV, which exceeds the vibrational width, and the field can then no longer be ignored when an onset is read.

Tunnelling to silicon can empty the trap without light. For a trap 5 nm from the silicon, with a field of 1 MV/cm lowering the barrier along the way, the exponent

2∫√[2m(E_opt − 𝓔z)] dz

is 59.6. A rough attempt rate of 10¹³ per second then gives a lifetime of the order of 10¹³ s, so in this estimate, with a parabolic mass of 0.5, direct tunnelling from the relaxed filled trap is negligible at this field. At 5 MV/cm the exponent falls to 46, and the same estimate gives only about 10⁷ s, a few months. Both estimates freeze the lattice, and vibrations that momentarily make the trap shallower shorten the times. If the same tunnelling rate is evaluated at each vibrational transition energy and averaged with the weights at 300 K, the time falls to about 3 × 10¹¹ s at 1 MV/cm, but to roughly half an hour at 5 MV/cm. The few months of the frozen estimate are therefore not a storage time, and the averaged values are uncertain by several orders of magnitude. Besides the rough attempt rate, they depend on the decay constant κ deep in the gap. At 1 MV/cm a mass of 0.42 shortens the averaged time to about 3 × 10⁹ s. The two-band form κ² = 2mΔ(1 − Δ/E_g), with Δ the local barrier height and E_g = 9 eV, gives about 2 × 10⁸ s for a mass of 0.5 and about 3 × 10⁶ s, some five weeks, for a mass of 0.42. Loss at 1 MV/cm from a trap 5 nm deep therefore cannot be ruled out on this estimate.

**What to do with a measured or calculated depth**

For occupation in equilibrium, use the thermal level. A deep oxide trap may be far from equilibrium: with the attempt rate used above, thermal emission over 2.0 eV at 300 K takes more than 10²⁰ s. Unless the trap exchanges electrons with the silicon fast enough, its filling is set by its history. For the choice of a lamp, start from E_opt and add at least one vibrational width, because only about half of the vibrational weight is open at E_opt itself. To convert one into the other from a total-energy calculation, take the empty trap at the filled geometry, relax it, and subtract the energy released from E_opt. Relaxing the filled trap from the empty geometry gives a different energy. In the harmonic model the two agree only if the stiffnesses are equal (or d = 0); for anharmonic curves even equal stiffnesses at the minima do not ensure agreement.

If the vibrational width σ is known, it gives an estimate of the excess. Keep the linear term, σ² ≈ F²s, and use F² = 2K_i E_rel:

E_rel ≈ σ²/(2K_i s) = (σ²ω_b/ω_i²) tanh(ω_b/2kT).

The mass cancels because K_i = Mω_i² and s contains 1/M. For the example,

0.2205² × 0.060/0.050² × tanh(0.060/0.0517) = 0.958 eV,

against 0.957 eV. The estimate needs one dominant mode, both quanta, and a width from which the spread among traps and the rise of the band absorption have been removed. Disorder left in σ makes E_rel too large, and the thermal level deduced from E_opt then comes out too shallow. With the spread of 0.05 Å considered above, E_rel would come out near 2.1 eV, more than twice its true value.

The numerical output below lists the main values used here.

Table of computed values

```
INPUTS (rough, deep electron trap in SiO2)
thermal level E_th = 2.000 eV
effective mass = 20.0 u; displacement d = 0.400 angstrom
quantum, empty trap = 0.050 eV; filled trap = 0.060 eV
temperature = 300 K; kT = 0.02585 eV
SURFACES
stiffness K_i = 11.961, K_b = 17.224 eV/angstrom^2
B0 = 0.6221 eV; f = 6.8897 eV/angstrom; c = -5.2630 eV/angstrom^2
force held by electron at d = 4.7845 eV/angstrom
relaxation energy, ionised surface = 0.9569 eV
same in hartree = 0.03517
relaxation energy, filled surface = 1.3779 eV
vertical energy E_opt = 2.9569 eV
wavelength at E_opt = 419.3 nm; at E_th = 619.9 nm
crossing at Q = -0.0874 angstrom
capture barrier = 0.0457 eV
classical emission barrier = 2.0457 eV
SPECTRUM FROM DIAGONALISATION
mean energy at 0 K = 2.9523 eV; at 300 K = 2.9513 eV
standard deviation at 300 K = 0.2205 eV
zero-phonon energy = 1.9950 eV; its weight at 0 K = 8.53e-10
rel_i/w_i = 19.138; mean phonons left at 0 K = 19.146
1 percent of weight open at 2.445 eV (300 K)
weight below E_th = 3.09e-06; below E_opt = 0.538
control d = 0: mean minus E_th = -0.0056 eV
free-energy difference at 300 K = 1.9936 eV
ELECTRON-IN-A-WELL MODEL (free electron mass)
depth = 7.0 eV; slope = 8.0 eV/angstrom
radius = 2.0 angstrom; stiffness = 12.0 eV/angstrom^2
binding at Q = 0: 1.2184 eV
relaxed Q = 0.3487 angstrom; force = 4.1845 eV/angstrom
vertical = 2.5603 eV; thermal = 1.8307 eV
difference = 0.7296 eV; force^2/(2K) = 0.7296 eV
NEGLECTED EFFECTS (rough oxide parameters)
electron mass = 0.5 m_e; eps_inf = 2.1; eps_0 = 3.9
LO quantum = 0.15 eV; polaron energy = 0.222 eV
field = 1.0 MV/cm; field-assisted energy scale = 0.091 eV
distance to Si = 5.0 nm; attempt rate = 1e+13 1/s
tunnelling exponent = 59.58; time = 7.5e+12 s
thermal shift of mean = -0.0056 eV
free-energy shift of level = -0.0064 eV
```
